\section*{Space-charge current with Frenkel lowering: comments in the margin}

\paragraph{Conventions for all comments.}
A film fills $0<x<L$. Electrons enter at the cathode, $x=0$, and leave at the anode, $x=L$. The elementary charge $q$ is positive, $F(x)\ge 0$ is the magnitude of the field, $J$ is the magnitude of the current density, and $V=\int_0^L F\,dx$. The densities of free and trapped electrons are $n$ and $n_t$. Traps of density $N_t$ are neutral when they hold an electron and carry the charge $+q$ when empty. Fixed negative charge of density $qN_t$ compensates the empty traps, so the net charge density is $-q(n+n_t)$. The static permittivity $\varepsilon$ enters Poisson's equation. The permittivity $\varepsilon_i$ enters the attraction between an empty trap and the electron that leaves it.

\subsection*{Comment 1, at the words ``the field lowers the barrier''}

\textbf{Problem 1.} An electron leaves an isolated trap along the direction of the electric force. By how much does the field $F$ lower its barrier? Why is the lowering at a metal contact half as large for the same permittivity?

\textbf{Solution.} Let $r$ be the distance from the trap, and measure energy from the conduction-band edge at the trap site without the trap's own potential. Then
\begin{equation}
U(r)=-\frac{q^2}{4\pi\varepsilon_i r}-qFr .
\end{equation}
Setting $U'(r)=0$ gives
\begin{equation}
r_m=\sqrt{\frac{q}{4\pi\varepsilon_i F}} .
\label{rm}
\end{equation}
Since $U''(r)=-q^2/(2\pi\varepsilon_i r^3)<0$, this point is a maximum. The two terms of $U$ are equal there, and their sum is
\begin{equation}
U(r_m)=-\beta\sqrt F,\qquad \beta=\sqrt{\frac{q^3}{\pi\varepsilon_i}} .
\label{beta}
\end{equation}
The barrier falls from $E_t$ to $E_t-\beta\sqrt F$.

At a plane metal contact the attracting charge is the electron's image, which moves with the electron. The force at distance $r$ from the metal is $q^2/[4\pi\varepsilon_i(2r)^2]$, and its potential energy is $-q^2/(16\pi\varepsilon_i r)$. Replacing $4\pi$ by $16\pi$ in the first term of $U$ changes the lowering to $\sqrt{q^3F/(4\pi\varepsilon_i)}=\tfrac12\beta\sqrt F$. The factor of two thus separates a fixed attracting charge from a moving one.

\subsection*{Comment 2, at the words ``hence $\theta$ grows exponentially''}

\textbf{Problem 2.} Define the free fraction $\theta=n/(n+n_t)$. Show that $\theta=\theta_0\exp(\gamma\sqrt F)$ with $\gamma=\beta/kT$, and find $\theta_0$. Under which condition would the exponent be $\gamma\sqrt F/2$ instead?

\textbf{Solution.} Let the capture rate per volume be $c\,n(N_t-n_t)$ and the emission rate be $e\,n_t$. Take $c$ as independent of the field and $e$ as proportional to $\exp[-(E_t-\beta\sqrt F)/kT]$. In the steady state $n_t$ does not change with time, so the two rates are equal at each point, even while current flows:
\begin{equation}
c\,n\,(N_t-n_t)=e\,n_t .
\label{balance}
\end{equation}
Two premises simplify this balance. The traps are mostly empty, $n_t\ll N_t$, and most of the injected electrons are trapped, $n\ll n_t$. Then
\begin{equation}
\theta\simeq\frac{n}{n_t}\simeq\frac{e}{cN_t} .
\end{equation}
The field dependence of $e$ passes unchanged to $\theta$.

The prefactor follows from equilibrium at zero field. With a nondegenerate band of effective density of states $N_c$, a trap degeneracy factor of one and mostly empty traps, Boltzmann statistics gives $n/n_t=(N_c/N_t)\exp(-E_t/kT)$. Therefore
\begin{equation}
\theta=\theta_0\,e^{\gamma\sqrt F},\qquad
\theta_0=\frac{N_c}{N_t}\,e^{-E_t/kT},\qquad \gamma=\frac{\beta}{kT} .
\label{theta}
\end{equation}

The halved exponent belongs to another charge balance. Suppose that the film is neutral, has no compensating charge, and has mostly filled traps. Each free electron then leaves one empty trap, so $N_t-n_t=n$, and \eqref{balance} becomes $cn^2\simeq eN_t$. Now $n\propto\sqrt e$, and the exponent is $\gamma\sqrt F/2$. In the space-charge problem the injected charge fixes $n_t$, and the full $\gamma$ remains.

\subsection*{Comment 3, at the words ``drift and Poisson equations give''}

\textbf{Problem 3.} Neglect diffusion, take a constant mobility $\mu$, and let the cathode supply enough electrons that $F(0)=0$. Solve for $J$ and $V$ without replacing the local field by its mean.

\textbf{Solution.} The two equations are
\begin{equation}
J=q\mu nF=q\mu\theta(n+n_t)F,\qquad
\varepsilon\frac{dF}{dx}=q(n+n_t) .
\end{equation}
Eliminating the charge density and writing $K=\theta_0\varepsilon\mu$, we get
\begin{equation}
J\,dx=K\,F\,e^{\gamma\sqrt F}\,dF .
\label{sep}
\end{equation}
The variables are separated. Put $s=\gamma\sqrt F$, so that $F=s^2/\gamma^2$ and $dF=2s\,ds/\gamma^2$. Integration from the cathode gives
\begin{equation}
x=\frac{2K}{J\gamma^4}\,P(s),\qquad
P(s)=\int_0^s t^3e^t\,dt=e^s(s^3-3s^2+6s-6)+6 .
\label{P}
\end{equation}
Multiplying \eqref{sep} by $F$ and integrating across the film gives the voltage. With $z=\gamma\sqrt{F(L)}$ as the value of $s$ at the anode,
\begin{equation}
V=\frac{2K}{J\gamma^6}\,Q(z),\qquad
Q(z)=e^z(z^5-5z^4+20z^3-60z^2+120z-120)+120 ,
\label{Q}
\end{equation}
where $Q(z)=\int_0^z t^5e^t\,dt$.

Define the reduced mean field $w=\gamma\sqrt{V/L}$. Dividing \eqref{Q} by \eqref{P}, taken at $x=L$, removes $J$:
\begin{equation}
w^2=\frac{Q(z)}{P(z)} .
\label{w}
\end{equation}
Equation \eqref{P} at $x=L$ also gives $J=2KP(z)/(\gamma^4L)$. Expressed through $V$, this is
\begin{equation}
J=\frac98\,\theta_0\varepsilon\mu\,\frac{V^2}{L^3}\,G,\qquad
G=\frac{16\,P(z)}{9\,w^4} .
\label{exact}
\end{equation}
Equations \eqref{w} and \eqref{exact} are the parametric solution.

Does each voltage have one $z$? Differentiation gives
\begin{equation}
\frac{d\ln w^2}{dz}=z^3e^z\left(\frac{z^2}{Q}-\frac1P\right) .
\end{equation}
In the integral for $Q$ the factor $t^2$ is at most $z^2$, so $Q<z^2P$ and the derivative is positive. Hence $w$ rises steadily with $z$. It runs from zero to infinity, so each $w$ has one $z$.

The boundary condition $F(0)=0$ makes the charge density diverge at the cathode. The divergence is harmless in the integrals, because \eqref{sep} has a finite integrand in $F$.

\subsection*{Comment 4, at the words ``which reduces to the square law''}

\textbf{Problem 4.} Find $\ln G$ for small and for large $w$. Can one constant $\kappa$ in $G=e^{\kappa w}$ serve both limits?

\textbf{Solution.} For small $z$, expand the exponentials under the integrals:
\begin{equation}
P=\frac{z^4}{4}\left(1+\frac{4z}{5}+\dots\right),\qquad
Q=\frac{z^6}{6}\left(1+\frac{6z}{7}+\dots\right) .
\end{equation}
Since $G=16P^3/(9Q^2)$, the leading factors multiply to one. Thus $G\to1$, and the square law $J=\tfrac98K V^2/L^3$ returns. The next order is $\ln G=\tfrac{12}{5}z-\tfrac{12}{7}z=\tfrac{24}{35}z$. With $w=\sqrt{2/3}\,z$ to leading order,
\begin{equation}
\ln G=\frac{24}{35}\sqrt{\frac32}\;w+\dots ,
\label{small}
\end{equation}
and the coefficient is 0.8398.

For large $z$, the closed forms give $P\simeq e^zz^3$ and $w=z-1+O(1/z)$. Inserting these into \eqref{exact} yields
\begin{equation}
\ln G=w+1-\ln w+\ln\frac{16}{9}+O(1/w) .
\label{large}
\end{equation}
The ratio $\ln G/w$ therefore tends to one. The two limits demand different constants, so a single $\kappa$ has to be a compromise over a finite range of $w$.

\subsection*{Comment 5, at the words ``is closely represented by''}

\textbf{Problem 5.} Murgatroyd's rule replaces $G$ by $e^{\kappa w}$ with $\kappa=0.891$:
\begin{equation}
J_M=\frac98\,\theta_0\varepsilon\mu\,\frac{V^2}{L^3}\,
\exp\!\left(0.891\,\gamma\sqrt{\frac VL}\right) .
\label{rule}
\end{equation}
Compare it with the parametric solution, both in magnitude and in the slope of a double-logarithmic plot of $J$ against $V$.

\textbf{Solution.} Choose $z$, compute $w$ from \eqref{w} and $G$ from \eqref{exact}, and form the error $e^{\kappa w}/G-1$.

\begin{center}
\begin{tabular}{cccc}
$z$ & $w$ & $\ln G/w$ & error of rule (\%)\\ \hline
1 & 0.838 & 0.846 & 3.8\\
3 & 2.61 & 0.858 & 8.9\\
6 & 5.42 & 0.875 & 9.3\\
9 & 8.32 & 0.888 & 2.6\\
12 & 11.3 & 0.899 & -8.3
\end{tabular}
\end{center}

The error changes sign between the last two rows. Solving $\ln G=\kappa w$ there gives $w=9.09$. The number $\kappa$ is thus the slope of a chord: on a plot of $\ln G$ against $w$, it joins the origin to the curve at this point. A numerical search over $1<z<9$ puts the greatest excess of the rule at $w=4.1$, where it amounts to 10.2 percent. By \eqref{large}, $\ln G-\kappa w$ grows without limit as $w\to\infty$, so the rule finally falls below the parametric solution by any factor.

For the slope, hold $L$ and $T$ fixed. Then $J\propto P(z)$ and $V\propto Q(z)/P(z)$, so
\begin{equation}
\frac{d\ln J}{d\ln V}
=\frac{z^3e^z/P}{z^5e^z/Q-z^3e^z/P}
=\frac{1}{z^2/w^2-1} .
\label{slope}
\end{equation}
Because $z^2/w^2=F(L)/(V/L)$, the slope measures how far the anode field exceeds the mean field. In the square-law limit this ratio is $3/2$ and the slope is 2. A steeper characteristic means a more uniform field. The rule \eqref{rule} gives instead
\begin{equation}
\frac{d\ln J_M}{d\ln V}=2+\frac{\kappa w}{2} .
\label{ruleslope}
\end{equation}

\subsection*{Comment 6, at the words ``for a film under bias''}

\textbf{Problem 6.} A model nitride film between two metal electrodes has the thickness $L=1000$ nm and the temperature 300 K. Its mean field is 0.5 MV/cm. The assumed relative permittivities are 7 for $\varepsilon$ and 4 for $\varepsilon_i$. Further assumed parameters are $E_t=0.8$ eV, $N_t=0.002$ nm$^{-3}$, $N_c=0.025$ nm$^{-3}$ and $\mu=1$ cm$^2$/(V\,s). Find the current density from the rule, compare it with the parametric solution, and check the premises.

\textbf{Solution.} The voltage is $V=50$ V. Equation \eqref{beta} gives a lowering of 0.268 eV at the mean field. Division by $kT$ gives $w=10.4$, and the exponent of the rule is $\kappa w=9.25$. From \eqref{theta}, $\log_{10}\theta_0=-12.34$. Equation \eqref{rule} then yields
\begin{equation}
J_M=0.0823\ \mathrm{A/m^2} .
\end{equation}

For the parametric solution, \eqref{w} is solved numerically and gives $z=11.1$. Equation \eqref{exact} then yields $J=0.0864$ A/m$^2$. The rule lies 4.8 percent below this value. If the mean field were put straight into $\theta$, the constant $\kappa$ would become one, and the current would be too large by a factor of 2.95.

The anode field is 1.15 times the mean field. By \eqref{slope} the slope of the double-logarithmic plot is 6.84, while \eqref{ruleslope} gives 6.62.

Now the premises. The free fraction is largest at the anode, where $\log_{10}\theta=-7.52$, so $n\ll n_t$ holds throughout. The lowering at the anode is 0.287 eV, which is less than $E_t$. The trapped density follows from Poisson's equation and \eqref{P}:
\begin{equation}
n_t\simeq\frac{\varepsilon}{q}\frac{dF}{dx}
=\frac{2\varepsilon P(z)}{q\gamma^2L}\,\frac{e^{-s}}{s^2} .
\label{nt}
\end{equation}
It falls from the cathode to the anode and reaches $N_t/10$ at $x=9.62$ nm. Beyond this plane less than a tenth of the traps are filled. At the plane, \eqref{rm} gives $r_m=3.63$ nm, which is less than half the mean trap spacing $N_t^{-1/3}=7.94$ nm. Since $r_m$ falls as the field rises, the barrier top stays within half a spacing in the rest of the film. In front of the plane the premise of mostly empty traps fails near the cathode. The solution assigns 0.96 percent of the thickness and 0.44 percent of the voltage to this layer. The current found here is that of the model with \eqref{theta} continued to $x=0$.

A test by thickness follows from \eqref{exact}. At fixed $V/L$ and $T$, $w$ and $G$ are fixed, and
\begin{equation}
J=\frac98\,\theta_0\varepsilon\mu\left(\frac VL\right)^2\frac{G}{L}
\end{equation}
varies as $1/L$. Doubling the thickness at the same mean field halves the current density.